# Irreversible Langmuir Adsorption in Ideal Plug Flow: a numerical check

```python
"""
Result under test: irreversible Langmuir adsorption in ideal plug flow gives
    c     = exp(t) / (exp(t) + exp(x) - 1)        gas density / inlet density
    theta = (exp(t) - 1) / (exp(t) + exp(x) - 1)  wall coverage
for t >= 0, and c = theta = 0 for t < 0.
    x = a*k*z/u               dimensionless distance
    t = s0*k*n0*(s - z/u)     dimensionless time since the gas front passed z
a: wall area per gas volume, k: clean-wall uptake velocity, u: gas speed,
s0: area per site, n0: inlet density, s: laboratory time, z: distance.
The closed form is compared with a simulation of the laboratory-frame balances.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

# ---------- symbolic check of the general solution and the boundary data
X, T = sp.symbols("x t", real=True)
F, G = sp.Function("F")(X), sp.Function("G")(T)
gas, free = sp.diff(G, T) / (F + G), sp.diff(F, X) / (F + G)
assert sp.simplify(sp.diff(gas, X) + gas * free) == 0
assert sp.simplify(sp.diff(free, T) + gas * free) == 0
W = sp.exp(T) + sp.exp(X) - 1
gas, free = sp.diff(sp.log(W), T), sp.diff(sp.log(W), X)
assert sp.simplify(gas.subs(X, 0) - 1) == 0
assert sp.simplify(free.subs(T, 0) - 1) == 0

# ---------- model parameters (SI units)
temperature, mass_u, pressure, total_pressure = 500.0, 100.0, 10.0, 1000.0
sticking, site_area = 1e-3, 0.25e-18
gap, speed, z_read, diffusion = 5e-3, 1.0, 0.3, 2e-3
v_thermal = np.sqrt(8 * const.k * temperature
                    / (np.pi * mass_u * const.atomic_mass))
k_wall = sticking * v_thermal / 4
n0 = pressure / (const.k * temperature)
area_per_volume = 2 / gap
gas_rate = area_per_volume * k_wall      # gas loss rate at a clean wall
site_rate = site_area * k_wall * n0      # site filling rate at inlet density
capacity_ratio = area_per_volume / (site_area * n0)
x_read = gas_rate * z_read / speed
transit = z_read / speed


def closed_form(x, t):
    w = np.exp(t) + np.exp(x) - 1
    return np.exp(t) / w, (np.exp(t) - 1) / w


# ---------- laboratory-frame simulation: gas cells move one cell per step
dz = 1e-3
dt = dz / speed
cells, steps = 500, 1500
z = (np.arange(cells) + 0.5) * dz
times = (np.arange(steps) + 1) * dt
i_read = int(round(z_read / dz))


def react(c, phi, h):
    """Midpoint step for local exchange between gas and free sites."""
    r = c * phi
    r = (c - gas_rate * h / 2 * r) * (phi - site_rate * h / 2 * r)
    return c - gas_rate * h * r, phi - site_rate * h * r


def simulate(dose, axial_diffusion=0.0):
    """dose(s) is the time integral of relative inlet density, in seconds."""
    spread = None
    if axial_diffusion > 0:
        lap = (np.diag(-2 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
               + np.diag(np.ones(cells - 1), -1))
        lap[0, 0] = lap[-1, -1] = -1
        spread = expm(axial_diffusion * dt / dz**2 * lap)
    c, phi = np.zeros(cells), np.ones(cells)
    c_all, theta_all = np.empty((steps, cells)), np.empty((steps, cells))
    for n in range(steps):
        c, phi = react(c, phi, dt / 2)
        c = np.concatenate(([(dose((n + 1) * dt) - dose(n * dt)) / dt],
                            c[:-1]))
        if spread is not None:
            c = spread @ c
        c, phi = react(c, phi, dt / 2)
        c_all[n], theta_all[n] = c, 1 - phi
    return c_all, theta_all


def at_edge(field, i):
    return (field[..., i - 1] + field[..., i]) / 2


def passage(field, i, level):
    return np.interp(level, at_edge(field, i), times)


c_sim, th_sim = simulate(lambda s: s)
local = times[:, None] - z[None, :] / speed
reached = local > 0
c_ref, th_ref = closed_form(gas_rate * z[None, :] / speed,
                            site_rate * np.maximum(local, 0))
err_c = np.max(np.abs(c_sim - c_ref)[reached])
err_th = np.max(np.abs(th_sim - th_ref)[reached])
assert np.all(c_sim[~reached] == 0)
# The splitting error is second order in the 1 ms step.
assert err_c < 2e-3 and err_th < 2e-3

# ---------- passage times, width and speed of the adsorption front
half_local = np.log(np.exp(x_read) - 1) / site_rate
half_lab = half_local + transit
width = 2 * np.log(9) / site_rate
half_sim = passage(c_sim, i_read, 0.5)
width_sim = passage(c_sim, i_read, 0.9) - passage(c_sim, i_read, 0.1)
width_near = passage(c_sim, 100, 0.9) - passage(c_sim, 100, 0.1)
assert abs(half_sim - half_lab) < 1e-3
assert abs(width_sim / width - 1) < 0.01
assert abs(width_near / width - 1) < 0.01
front = speed / (1 + capacity_ratio)
front_sim = 0.2 / (passage(c_sim, 400, 0.5) - passage(c_sim, 200, 0.5))
assert abs(front_sim / front - 1) < 3e-3

# ---------- pulse for 99 % coverage; two pulse shapes with equal dose
target = 0.99
t_pulse = np.log(1 + np.exp(x_read) * target / (1 - target))
pulse = t_pulse / site_rate
cover_lab = pulse + transit
cover_sim = passage(th_sim, i_read, target)
assert abs(cover_sim - cover_lab) < 2e-3


def smooth_dose(s):
    """Integral of a sine-squared pulse twice as long as the square pulse."""
    s = min(s, 2 * pulse)
    return s / 2 - pulse / (2 * np.pi) * np.sin(np.pi * s / pulse)


th_square = simulate(lambda s: min(s, pulse))[1][-1]
th_smooth = simulate(smooth_dose)[1][-1]
th_final = closed_form(gas_rate * z / speed, t_pulse)[1]
assert np.max(np.abs(th_square - th_final)) < 2e-3
assert np.max(np.abs(th_smooth - th_final)) < 2e-3
log_w = np.log(np.exp(t_pulse) + np.exp(x_read) - 1)
utilisation = (t_pulse + x_read - log_w) / t_pulse
adsorbed = area_per_volume / site_area * np.sum(th_square[:i_read]) * dz
utilisation_sim = adsorbed / (speed * n0 * pulse)
assert abs(utilisation_sim - utilisation) < 2e-3

# ---------- limits of the ideal model: axial and transverse diffusion
c_mix, th_mix = simulate(lambda s: s, diffusion)
half_mix = passage(c_mix, i_read, 0.5)
width_mix = passage(c_mix, i_read, 0.9) - passage(c_mix, i_read, 0.1)
cover_mix = passage(th_mix, i_read, target)
assert width_mix > width_sim
assert abs(half_mix / half_sim - 1) < 0.02
assert abs(cover_mix / cover_sim - 1) < 0.03
biot = k_wall * gap / 2 / diffusion
mu = brentq(lambda m: m * np.tan(m) - biot, 1e-6, 1.5)
wall_factor = mu**2 / biot
assert abs(wall_factor - 1 / (1 + biot / 3)) < 1e-3

# ---------- numbers for the text
print(f"Temperature: {temperature:.0f} K")
print(f"Precursor mass: {mass_u:.0f} u")
print(f"Precursor partial pressure: {pressure:.0f} Pa")
print(f"Total pressure: {total_pressure:.0f} Pa")
print(f"Clean-wall sticking probability: {sticking:.3f}")
print(f"Area per site: {site_area * 1e18:.2f} nm^2")
print(f"Channel gap: {gap * 1e3:.1f} mm")
print(f"Gas speed: {speed:.1f} m/s")
print(f"Read-off distance: {z_read:.1f} m")
print(f"Mean thermal speed: {v_thermal:.1f} m/s")
print(f"Clean-wall uptake velocity k: {k_wall:.5f} m/s")
print(f"Inlet density n0: {n0:.4e} m^-3")
print(f"Wall area per gas volume: {area_per_volume:.0f} m^-1")
print(f"Clean-wall gas loss rate a*k: {gas_rate:.3f} s^-1")
print(f"Site filling rate s0*k*n0: {site_rate:.3f} s^-1")
print(f"Wall sites per gas molecule R: {capacity_ratio:.4f}")
print(f"Dimensionless read-off distance x: {x_read:.4f}")
print(f"Relative density at gas front, exp(-x): {np.exp(-x_read):.3e}")
print(f"Gas transit time: {transit:.3f} s")
print(f"Half-density passage, local time: {half_local:.4f} s")
print(f"Half-density passage, lab time: {half_lab:.4f} s")
print(f"Same, simulation: {half_sim:.4f} s")
print(f"Dimensionless 10-90 % width: {2 * np.log(9):.4f}")
print(f"10-90 % width in time: {width:.4f} s")
print(f"Same, simulation at 0.3 m: {width_sim:.4f} s")
print(f"Same, simulation at 0.1 m: {width_near:.4f} s")
print(f"Adsorption front speed: {front:.4f} m/s")
print(f"Same, simulation: {front_sim:.4f} m/s")
for z_point in (0.1, 0.2, 0.3):
    i = int(round(z_point / dz))
    cc, tt = closed_form(gas_rate * z_point / speed,
                         site_rate * (0.5 - z_point / speed))
    row = int(round(0.5 / dt)) - 1
    print(f"At 0.5 s, {z_point:.1f} m: c = {cc:.4f}, theta = {tt:.4f}; "
          f"simulation {at_edge(c_sim[row], i):.4f}, "
          f"{at_edge(th_sim[row], i):.4f}")
print(f"Largest field error in c: {err_c:.1e}")
print(f"Largest field error in theta: {err_th:.1e}")
print(f"Dimensionless dose for 99 % coverage: {t_pulse:.4f}")
print(f"Square pulse for 99 % coverage: {pulse:.4f} s")
print(f"Lab time of 99 % coverage: {cover_lab:.4f} s")
print(f"Same, simulation: {cover_sim:.4f} s")
print(f"Final coverage, square pulse: {at_edge(th_square, i_read):.4f}")
print(f"Final coverage, smooth pulse: {at_edge(th_smooth, i_read):.4f}")
print(f"Smooth pulse duration: {2 * pulse:.4f} s")
print(f"Precursor utilisation: {100 * utilisation:.2f} %")
print(f"Same, simulation: {100 * utilisation_sim:.2f} %")
print(f"Chosen diffusion coefficient: {diffusion:.3f} m^2/s")
print(f"With axial diffusion, half-density passage: {half_mix:.4f} s")
print(f"With axial diffusion, 10-90 % width: {width_mix:.4f} s")
print(f"With axial diffusion, 99 % coverage: {cover_mix:.4f} s")
print(f"Transverse ratio k*(gap/2)/D: {biot:.4f}")
print(f"Clean-wall uptake relative to uniform gas: {wall_factor:.4f}")
print("verified")
```

Printed output:

```
Temperature: 500 K
Precursor mass: 100 u
Precursor partial pressure: 10 Pa
Total pressure: 1000 Pa
Clean-wall sticking probability: 0.001
Area per site: 0.25 nm^2
Channel gap: 5.0 mm
Gas speed: 1.0 m/s
Read-off distance: 0.3 m
Mean thermal speed: 325.4 m/s
Clean-wall uptake velocity k: 0.08134 m/s
Inlet density n0: 1.4486e+21 m^-3
Wall area per gas volume: 400 m^-1
Clean-wall gas loss rate a*k: 32.537 s^-1
Site filling rate s0*k*n0: 29.458 s^-1
Wall sites per gas molecule R: 1.1045
Dimensionless read-off distance x: 9.7610
Relative density at gas front, exp(-x): 5.766e-05
Gas transit time: 0.300 s
Half-density passage, local time: 0.3314 s
Half-density passage, lab time: 0.6314 s
Same, simulation: 0.6314 s
Dimensionless 10-90 % width: 4.3944
10-90 % width in time: 0.1492 s
Same, simulation at 0.3 m: 0.1492 s
Same, simulation at 0.1 m: 0.1492 s
Adsorption front speed: 0.4752 m/s
Same, simulation: 0.4751 m/s
At 0.5 s, 0.1 m: c = 0.9998, theta = 0.9998; simulation 0.9998, 0.9998
At 0.5 s, 0.2 m: c = 0.9115, theta = 0.9113; simulation 0.9114, 0.9113
At 0.5 s, 0.3 m: c = 0.0204, theta = 0.0204; simulation 0.0205, 0.0204
Largest field error in c: 1.1e-04
Largest field error in theta: 1.1e-04
Dimensionless dose for 99 % coverage: 14.3561
Square pulse for 99 % coverage: 0.4873 s
Lab time of 99 % coverage: 0.7873 s
Same, simulation: 0.7874 s
Final coverage, square pulse: 0.9900
Final coverage, smooth pulse: 0.9900
Smooth pulse duration: 0.9747 s
Precursor utilisation: 67.92 %
Same, simulation: 67.92 %
Chosen diffusion coefficient: 0.002 m^2/s
With axial diffusion, half-density passage: 0.6375 s
With axial diffusion, 10-90 % width: 0.1671 s
With axial diffusion, 99 % coverage: 0.7915 s
Transverse ratio k*(gap/2)/D: 0.1017
Clean-wall uptake relative to uniform gas: 0.9670
verified
```
